\section*{Ponderomotive energy of an electron-hole pair in a terahertz field}

\section{Problem}

Light creates an electron and a hole in a semiconductor that is also driven by a terahertz field. The field inside the crystal is uniform and linearly polarized,
\begin{equation}
E(t)=E_0\cos\omega t ,\qquad \omega=2\pi f ,
\end{equation}
with peak value $E_0=10$ kV/cm and frequency $f=1$ THz. Both bands are parabolic and isotropic, and the reduced mass of the pair is $\mu=0.058\,m_0$, where $m_0$ is the free-electron mass. Scattering and the attraction between electron and hole are left out at first, and the field lasts for many periods.

The ponderomotive energy $U$ is the amount by which the field raises the cycle-averaged energy of a pair state of given momentum. Find $U$. Then find how electron and hole share it, and how far the answer survives in a crystal such as GaAs.

The algebra is in atomic units, in which $\hbar$, $m_0$ and the elementary charge $e$ equal one. The electron has charge $-1$ and the hole $+1$.

\section{A tempting solution}

The equations of motion along the field are $m_e\ddot r_e=-E$ and $m_h\ddot r_h=+E$. Dividing each by its mass and subtracting gives, for the separation $r=r_e-r_h$,
\begin{equation}
\ddot r=-E\left(\frac1{m_e}+\frac1{m_h}\right)=-\frac{E}{\mu},
\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h}.
\label{eq:newton}
\end{equation}
Count time $t'$ from a zero of the field, so that $E=E_0\sin\omega t'$, and let the pair be created at rest at $t'=0$. One integration gives
\begin{equation}
v(t')=-\frac{E_0}{\mu}\int_0^{t'}\sin\omega s\,ds
=-\frac{E_0}{\mu\omega}\,(1-\cos\omega t').
\end{equation}
Over a cycle, $(1-\cos\omega t')^2=1-2\cos\omega t'+\cos^2\omega t'$ has the mean $1-0+\tfrac12=\tfrac32$. The mean kinetic energy is therefore
\begin{equation}
\overline{\tfrac12\mu v^2}
=\frac{\mu}{2}\,\frac{E_0^2}{\mu^2\omega^2}\,\frac32
=\frac{3E_0^2}{4\mu\omega^2}.
\label{eq:wrong}
\end{equation}

To insert numbers, restore the constants. In ordinary units $E_0^2/\mu\omega^2$ reads $e^2E_0^2/\mu\omega^2$, and multiplying numerator and denominator by $\hbar^2/m_0$ gives
\begin{equation}
\frac{e^2E_0^2}{\mu\omega^2}
=\frac{\hbar^2}{m_0}\,\frac{(eE_0)^2}{(\mu/m_0)(\hbar\omega)^2}.
\label{eq:practical}
\end{equation}
Here $\hbar^2/m_0=0.0762$ eV\,nm$^2$ and $\hbar\omega=4.1357$ meV. Since 1 cm is $10^7$ nm, the force is $eE_0=10^{-3}$ eV/nm. Equation (\ref{eq:wrong}) becomes
\begin{equation}
\frac{3\times0.0762\times(10^{-3})^2}{4\times0.058\times(4.1357\times10^{-3})^2}\ \mathrm{eV}
=57.6\ \mathrm{meV},
\end{equation}
which is offered as the ponderomotive energy.

\section{Where it fails}

The equation of motion, the integration and the average are all correct. A pair created at rest at a zero of the field does have this mean kinetic energy. The fault lies in calling it the ponderomotive energy.

The velocity $v(t')$ never changes sign. It consists of an oscillation with zero mean and a constant drift $-E_0/\mu\omega$. The drift was put in by the choice of the moment of creation. To see this, return to $E=E_0\cos\omega t$ and create the pair at rest at an arbitrary field phase $\omega t=\varphi$. Then
\begin{equation}
v(t)=-\frac{E_0}{\mu\omega}\,(\sin\omega t-\sin\varphi).
\label{eq:birth}
\end{equation}
The cycle average of $(\sin\omega t-\sin\varphi)^2$ is $\tfrac12+\sin^2\varphi$, because the cross term averages to zero. Hence
\begin{equation}
\overline{\tfrac12\mu v^2}
=\frac{E_0^2}{2\mu\omega^2}\left(\frac12+\sin^2\varphi\right)
=\frac{E_0^2}{4\mu\omega^2}\,(1+2\sin^2\varphi).
\label{eq:mean}
\end{equation}
In the same field this mean varies by a factor of three with the moment of creation. It cannot be the energy that the field adds to a state of given momentum. The tempting solution took $\varphi=-90^\circ$, where the drift is largest.

What has to be separated is the drift energy, which a pair of the same momentum would have without any field, from the energy of the oscillation. The Hamiltonian does this without reference to a moment of creation.

\section{Solution}

\subsection{Separating the pair}

Describe the field by a vector potential with $E=-dA/dt$:
\begin{equation}
A(t)=-\frac{E_0}{\omega}\sin\omega t .
\end{equation}
A charge $q$ with canonical momentum $k$ has the kinetic momentum $k-qA$. This is $k_e+A$ for the electron and $k_h-A$ for the hole, so that
\begin{equation}
H=\frac{(k_e+A)^2}{2m_e}+\frac{(k_h-A)^2}{2m_h}.
\end{equation}
With $M=m_e+m_h$, introduce the total momentum $K$ and the relative momentum $k$ by
\begin{equation}
k_e=\frac{m_e}{M}K+k,\qquad k_h=\frac{m_h}{M}K-k .
\end{equation}
Write $p=k+A$. The two terms of $H$ are
\begin{align}
\frac{1}{2m_e}\left(\frac{m_e}{M}K+p\right)^2&=\frac{m_eK^2}{2M^2}+\frac{Kp}{M}+\frac{p^2}{2m_e},\\
\frac{1}{2m_h}\left(\frac{m_h}{M}K-p\right)^2&=\frac{m_hK^2}{2M^2}-\frac{Kp}{M}+\frac{p^2}{2m_h}.
\end{align}
In the sum the cross terms cancel, the first terms add up to $K^2/2M$, and the last ones combine through $1/\mu$:
\begin{equation}
H=\frac{K^2}{2M}+\frac{(k+A)^2}{2\mu}.
\label{eq:H}
\end{equation}
The pair as a whole is neutral, so the field does not enter the first term. Its neutrality does not remove the ponderomotive energy, because the field pulls the two carriers in opposite directions and drives their relative motion.

\subsection{The energy shift}

In a uniform field $k$ is conserved. A relative plane wave $e^{ikr}$ therefore stays a plane wave and collects a phase. Over one period $T=2\pi/\omega$ this phase is
\begin{equation}
-\int_0^T\frac{(k+A)^2}{2\mu}\,dt
=-\frac{k^2}{2\mu}T-\frac{k}{\mu}\int_0^TA\,dt-\frac1{2\mu}\int_0^TA^2\,dt .
\end{equation}
The middle integral vanishes, since $A$ is a sine over a full period. In the last one $\overline{\sin^2\omega t}=\tfrac12$ gives $\int_0^TA^2dt=E_0^2T/2\omega^2$. The phase is thus $-(k^2/2\mu+U)T$ with
\begin{equation}
U=\frac{E_0^2}{4\mu\omega^2}.
\label{eq:U}
\end{equation}
Every relative momentum state is raised by the same amount $U$. This is the quantity asked for.

Equation (\ref{eq:mean}) now has a simple reading. Rest at phase $\varphi$ means $k+A=0$ at that moment, so $k=(E_0/\omega)\sin\varphi$. The ordinary energy of this momentum is
\begin{equation}
\frac{k^2}{2\mu}=\frac{E_0^2}{2\mu\omega^2}\sin^2\varphi=2U\sin^2\varphi ,
\end{equation}
and adding $U$ reproduces (\ref{eq:mean}). The tempting solution had counted $2U$ of band energy as part of the shift.

\subsection{Numbers}

By (\ref{eq:practical}) and (\ref{eq:U}),
\begin{equation}
U=\frac{0.0762\times10^{-6}}{4\times0.058\times(4.1357\times10^{-3})^2}\ \mathrm{eV}
=\frac{7.62\times10^{-8}}{3.968\times10^{-6}}\ \mathrm{eV}
=19.2\ \mathrm{meV},
\end{equation}
or $3.08\times10^{-21}$ J. The ponderomotive energy is about 19 meV.

The quantum meaning of $U$ was tested on a Gaussian packet of the relative motion, with a position spread of 20 nm, propagated for one period with the force written as a potential $E(t)\,r$. Averaged over the period, its kinetic energy lay 19.203 meV above the initial value, to which it returned at the end. Its phase relative to a freely moving packet corresponds to 19.203 meV as well, with the number of whole turns fixed by the kinetic energy.

The amplitude of the separation follows from (\ref{eq:newton}) as $x_0=E_0/\mu\omega^2$. Comparison with (\ref{eq:U}) gives $E_0x_0=4U$, so $x_0=4\times19.2\ \mathrm{meV}/(10^{-3}\ \mathrm{eV/nm})=76.8$ nm.

For the division between the carriers, set the drift to zero. Each carrier then has the mean energy $E_0^2/4m_j\omega^2$, which is the fraction $\mu/m_j$ of $U$. An electron mass of $0.067\,m_0$ implies a hole mass of $0.432\,m_0$, and the shares are
\begin{equation}
U_e=16.6\ \mathrm{meV},\qquad U_h=2.6\ \mathrm{meV}.
\end{equation}
The lighter carrier takes more because the same force gives it a larger velocity. For $m_h\to\infty$ the electron takes all of $U$.

\subsection{Peak energy and sidebands}

Without drift the kinetic energy is $A^2/2\mu=2U\sin^2\omega t$, which peaks at $2U=38.4$ meV. For a pair created at rest at a zero of the field, the bracket in (\ref{eq:birth}) reaches 2 in magnitude. The peak is then $\tfrac12\mu(2E_0/\mu\omega)^2=8U=153.6$ meV.

The shift does not move the optical absorption edge rigidly. For $k=0$ the phase at time $t$ is
\begin{equation}
-\int_0^t2U\sin^2\omega s\,ds=-Ut+\frac{U}{2\omega}\sin2\omega t .
\end{equation}
The second term modulates the wave at $2\omega$, so its spectrum contains lines displaced from $U$ by even multiples of the terahertz photon energy. Here $U/\omega=4.64$, and the modulation depth of 2.32 rad is not small. Light can thus create pairs while terahertz photons are absorbed or emitted, and absorption below the shifted edge is possible.

\section{How far the number holds in GaAs}

The reduced mass is close to that of an electron and a heavy hole in GaAs. The material values below are rough typical ones. Unless stated otherwise, each estimate changes one assumption and keeps the rest.

\paragraph{Which field is meant.} If 10 kV/cm were the rms value, $E_0^2$ and $U$ would double, to 38.4 meV. If it were the peak field of a wave in air, reflection would matter. At normal incidence on a thick crystal of refractive index $n$, continuity of the electric and magnetic fields requires $1+\rho=\tau_s$ and $1-\rho=n\tau_s$, where $\rho$ and $\tau_s$ are the reflected and transmitted amplitudes. Adding the two gives $\tau_s=2/(1+n)$, which is 0.435 for $n=3.6$. Then $U$ falls to $0.435^2\times19.2=3.6$ meV, and 23 kV/cm in air is needed to obtain 10 kV/cm inside. Of the effects estimated here, reflection changes the number by the largest factor, about five.

\paragraph{Scattering.} Let $v$ be the average velocity of many carriers of kind $j$, relaxing with time $\tau_j$, so that $m_j\dot v=qE-m_jv/\tau_j$. Any initial drift decays as $e^{-t/\tau_j}$. The remaining oscillation has the squared amplitude $(E_0/m_j)^2/(\omega^2+\tau_j^{-2})$, and its mean energy is
\begin{equation}
\frac{m_j}{4}\,\frac{E_0^2/m_j^2}{\omega^2+\tau_j^{-2}}
=U_j\,\frac{(\omega\tau_j)^2}{1+(\omega\tau_j)^2}.
\label{eq:damped}
\end{equation}
At 300 K, mobilities of 8000 and 400 cm$^2$/Vs correspond to relaxation times of 305 fs for the electron and 98 fs for the hole. The factors are 0.79 and 0.28, and the total is 13.8 meV. At 77 K, with $10^5$ and 5000 cm$^2$/Vs, it is 19.1 meV. With a fixed $\tau_j$, scattering also limits the growth of (\ref{eq:U}) at low frequency: for $\omega\tau_j\ll1$ the energy (\ref{eq:damped}) tends to $E_0^2\tau_j^2/4m_j$ instead of diverging. For GaAs at 10 kV/cm this limit is only formal, because a slow field heats the carriers and changes $\tau_j$. When $\omega\tau_j$ is near one, the phase is disturbed within a cycle, and the result is the energy of the average oscillation, not a level shift. It is not the full mean kinetic energy either, because collisions turn part of the ordered motion into random motion, whose energy comes on top.

Low-field mobilities describe neither the heating of the carriers by the field nor the emission of optical phonons by fast ones. Without drift the electron peaks at 33.2 meV, just below a phonon energy of about 36 meV. In the parabolic band a drift of only about 4\,\% of the peak oscillation velocity takes it above. With the nonparabolicity given below, the drift momentum needed is about 5\,\% of the peak momentum. Pairs created at rest have at least this drift at nearly all field phases, and thermal motion at 77 K is usually enough as well. The 77 K estimate therefore leaves out a loss that is open to most electrons.

\paragraph{Band structure.} The heavy-hole mass depends on direction. In a four-band model of the valence band it is $0.357\,m_0$ along [100] and $0.833\,m_0$ along [111]. With the electron mass fixed and the field along these axes, $U$ is 19.7 and 18.0 meV. A pair with a light hole, of mass $0.089\,m_0$ along [100], has 29.1 meV. These values require the hole momentum to lie along the field. A component across the field couples heavy and light holes, and the driven hole can pass partly from one band into the other. A single mass then no longer gives its energy. The mixing arises because the field carries the hole close to zero momentum, where the two bands meet. In the four-band model, with no drift along the field, it stays near or below $1\,\%$ over thirty periods when this component is a hundredth of the peak momentum $E_0/\omega$. At a tenth, 5 to $10\,\%$ of the hole passes into the light band in one passage. For a field along [111] the transfer builds up from period to period and reaches about $10\,\%$ within thirty periods already at three hundredths. It is strongest near half the peak momentum and weakens again once the component is as large as $E_0/\omega$.

The conduction band is not quite parabolic. If $\varepsilon(1+\alpha\varepsilon)=\varepsilon_0$, where $\varepsilon_0=2U_e\sin^2\omega t$ is the parabolic energy without drift, then $\varepsilon\approx\varepsilon_0-\alpha\varepsilon_0^2$ to first order in $\alpha$. With $\overline{\sin^4\omega t}=\tfrac38$ the mean changes by $-\tfrac32\alpha U_e^2$. For $\alpha=0.6$ eV$^{-1}$ this is $-1.5\,\%$ of the electron's share, about $-0.2$ meV. A drift along the field makes the reduction larger.

\paragraph{Attraction.} With a dielectric constant of 12.9, the exciton has a binding energy of 4.7 meV and a radius of 11.8 nm. The force $eE_0$ acting over one radius does 11.8 meV of work, more than the binding energy, so the field is no weak perturbation of the exciton. At the separation $x_0$ the attraction is 1.5 meV, but it is stronger at each passage through small $r$. The value of $U$ therefore belongs to the pair continuum and should not be used as the shift of the exciton line.

\paragraph{Tunnelling, density and temperature.} For a gap of 1.42 eV, a two-band estimate with the oscillating field gives a tunnelling probability whose exponent is roughly $-1300$. In a static field the exponent would be roughly $-2300$, so the oscillation matters, but either way the terahertz field creates no appreciable number of pairs by this route. At $10^{14}$ pairs per cm$^3$, the polarization field produced by the displaced charges is about $1\,\%$ of $E_0$. As long as it is a small part of $E_0$, it grows in proportion to the density. Dense populations need a self-consistent field. At 300 K the thermal energy $k_BT=25.9$ meV exceeds $U$. In parabolic bands this adds energy without altering $U$, because the cross term $kA$ averages to zero for every $k$.

\paragraph{Pulse length.} Equation (\ref{eq:U}) supposes that the amplitude hardly changes over a period. For a pulse of about one cycle the cycle average is not defined, and the phase has to be computed from $\int(k+A)^2dt/2\mu$ with the actual $A(t)$.

The numerical output lists the material values used here. For a cold, dilute crystal with 10 kV/cm as the peak field inside, these estimates leave the heavy-hole value at about 18 to 20 meV under three conditions: the continuum, not the exciton, is meant; the hole momentum lies along the field; and phonon emission stays weak. A low temperature alone secures neither of the last two conditions.

\section*{Computed results}
\begin{verbatim}
Reduced mass: 0.058 m0
Electron mass (rough): 0.067 m0
Hole mass implied: 0.432 m0
Frequency: 1.0 THz
Peak internal field: 10.0 kV/cm
Force e*E0: 0.0010 eV/nm
hbar^2/m0: 0.07620 eV nm^2
Photon energy: 4.1357 meV
PONDEROMOTIVE ENERGY U: 19.203 meV
U converted: 3.077e-21 J
U / photon energy: 4.64
Electron share of U: 16.62 meV
Hole share of U: 2.58 meV
U from Newton, two carriers: 19.203 meV
U from packet kinetic energy: 19.203 meV
U from packet phase: 19.203 meV
Relative excursion amplitude: 76.8 nm
Peak relative wavenumber: 0.2418 1/nm
Peak pair energy, no drift: 38.4 meV
Mean energy, born at 90 deg: 57.6 meV
Peak energy, born at 90 deg: 153.6 meV
U if 10 kV/cm were rms: 38.4 meV
Refractive index (rough): 3.6
Field transmission: 0.435
U if 10 kV/cm is in air: 3.63 meV
Air field needed: 23.0 kV/cm
300 K mobilities e, h (rough): 8000, 400 cm2/Vs
300 K relaxation times e, h: 305, 98 fs
300 K damped quiver energy: 13.77 meV
77 K mobilities e, h (rough): 100000, 5000 cm2/Vs
77 K relaxation times e, h: 3809, 1227 fs
77 K damped quiver energy: 19.13 meV
Hole parameters g1,g2,g3 (rough): 7.0, 2.1, 2.9
Heavy hole mass [100], [111]: 0.357, 0.833 m0
U heavy hole [100], [111]: 19.74, 17.96 meV
Light hole [100]: mass 0.089 m0, U 29.10 meV
Nonparabolicity alpha (rough): 0.6 1/eV
Change of electron share: -1.45 %
Dielectric constant (rough): 12.9
Exciton binding energy: 4.74 meV
Exciton radius: 11.8 nm
Attraction at excursion: 1.45 meV
LO phonon energy (rough): 36 meV
Electron peak energy, no drift: 33.2 meV
Band gap (rough): 1.42 eV
Interband Keldysh parameter: 4.30
Tunnelling exponent, static: 2319
Tunnelling exponent, 1 THz: 1293
Pair density chosen: 1.0e+14 cm^-3
Polarization field / E0: 1.08 %
Electron Fermi energy: 0.117 meV
kT at 300 K: 25.9 meV
Excursion / wavelength inside: 9.2e-04
Peak wavenumber / zone edge: 2.17 %
\end{verbatim}
